# Oxygen s Mixing in the s-like Conduction Minimum of Rocksalt Oxides: a numerical check

```python
"""Rocksalt oxide: the s-like conduction state at zone centre is an antibonding
mixture of metal s and oxygen 2s, while oxygen 2p mixing vanishes by parity.

Orthogonal tight-binding basis: metal s, O 2s, O px, py, pz (energies in eV).
A: cubic lattice constant (nm); D: metal-oxygen distance (nm).
E_M, E_OS, E_P: site levels; V_SS, V_SP: metal-oxygen hoppings;
V_MM: hopping between neighbouring metal s orbitals.
The parameters are round numbers in the rough regime of CdO.
A separate plane-wave calculation with Gaussian wells tests the sign change
without using any atomic-orbital basis.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh

A = 0.47
D = A / 2
E_M, E_OS, E_P = 4.0, -17.0, 0.0
V_SS, V_SP, V_MM = -0.8, 1.3, -0.25
KINETIC = const.hbar**2 / (2 * const.m_e) / const.e * 1e18  # eV nm^2

NEAR = np.array([s * row for row in np.eye(3) for s in (1, -1)])
FAR = np.array([v for v in itertools.product((-1, 0, 1), repeat=3)
                if np.dot(v, v) == 2])


def hamiltonian(k, v_ss=V_SS, v_mm=V_MM, e_m=E_M, e_os=E_OS,
                shift=(0, 0, 0), decay=3):
    """Bloch matrix from explicit bonds; hoppings scale as length**(-decay)."""
    k = np.asarray(k, float)
    bonds = D * NEAR + np.asarray(shift, float)
    length = np.linalg.norm(bonds, axis=1)
    factor = (D / length)**decay * np.exp(1j * bonds @ k)
    h = np.diag([e_m, e_os, E_P, E_P, E_P]).astype(complex)
    h[0, 0] += v_mm * np.sum(np.cos(D * FAR @ k))
    h[0, 1] = v_ss * factor.sum()
    h[0, 2:] = V_SP * (factor[:, None] * bonds / length[:, None]).sum(axis=0)
    h[1:, 0] = h[0, 1:].conj()
    return h


def conduction(k, **options):
    energies, vectors = np.linalg.eigh(hamiltonian(k, **options))
    return energies[-1], vectors[:, -1]


# Zone-centre state: diagonalization against the two-level result
gamma = np.zeros(3)
edge, state = conduction(gamma)
metal_level = E_M + 12 * V_MM
split = metal_level - E_OS
coupling = 6 * V_SS
root = np.sqrt(split**2 + 4 * coupling**2)
edge_formula = (metal_level + E_OS + root) / 2
w_os = (1 - split / root) / 2
assert abs(edge - edge_formula) < 1e-10
step = 1e-3
slope = (conduction(gamma, e_os=E_OS + step)[0]
         - conduction(gamma, e_os=E_OS - step)[0]) / (2 * step)
assert abs(slope - w_os) < 1e-7
assert abs(abs(state[1])**2 - w_os) < 1e-10
assert np.sum(abs(state[2:])**2) < 1e-20
coefficient_ratio = (state[1] / state[0]).real
assert coefficient_ratio < 0

# Metal d orbitals receive no net coupling from six in-phase oxygen s orbitals
x, y, z = NEAR.T
for d_shape in (3 * z**2 - 1, x**2 - y**2, x * y, y * z, z * x):
    assert abs(d_shape.sum()) < 1e-12

# Effective mass: finite differences of the band against perturbation theory
sin_2theta = 2 * abs(coupling) / root
curve_mm = 4 * (1 - w_os) * abs(V_MM)
curve_sp = 4 * (1 - w_os) * V_SP**2 / (edge - E_P)
curve_ss = -abs(V_SS) * sin_2theta
mass = KINETIC / (D**2 * (curve_mm + curve_sp + curve_ss))
q = 0.02
for direction in ([1, 0, 0], [1, 1, 1]):
    unit = np.array(direction) / np.linalg.norm(direction)
    e_q, state_q = conduction(q * unit)
    second = (e_q + conduction(-q * unit)[0] - 2 * edge) / q**2
    assert abs(2 * KINETIC / second / mass - 1) < 1e-3
    p_small = np.sum(abs(state_q[2:])**2)
    p_law = curve_sp * (q * D)**2 / (edge - E_P)
    assert abs(p_small / p_law - 1) < 1e-3

# Position of the minimum, and the role of direct metal-metal hopping
mesh = np.linspace(0, np.pi / D, 13)
lowest = min(conduction(k)[0] for k in itertools.product(mesh, repeat=3))
assert lowest > edge - 1e-9
x_point = np.array([np.pi / D, 0, 0])
l_point = np.full(3, np.pi / (2 * D))
edge_x, edge_l = conduction(x_point)[0], conduction(l_point)[0]
assert min(edge_x, edge_l) > edge
x_without_mm = conduction(x_point, v_mm=0, e_m=metal_level)[0]
gamma_without_mm = conduction(gamma, v_mm=0, e_m=metal_level)[0]
assert x_without_mm < gamma_without_mm

# Plane waves at zone centre: metal at the origin, oxygen at (D + shift, 0, 0)
HKL = np.array([v for v in itertools.product(range(-7, 8), repeat=3)
                if len({c % 2 for c in v}) == 1 and np.dot(v, v) <= 60])
G = 2 * np.pi / A * HKL
VOLUME = A**3 / 4
DEPTH_M, WIDTH_M = 15.0, 0.08
DEPTH_O, WIDTH_O = 60.0, 0.06


def plane_wave_states(shift):
    diff = G[:, None, :] - G[None, :, :]
    g2 = np.sum(diff**2, axis=2)
    well_m = DEPTH_M * WIDTH_M**3 * np.exp(-g2 * WIDTH_M**2 / 2)
    well_o = DEPTH_O * WIDTH_O**3 * np.exp(-g2 * WIDTH_O**2 / 2)
    phase = np.exp(-1j * diff[:, :, 0] * (D + shift))
    h = -(2 * np.pi)**1.5 / VOLUME * (well_m + well_o * phase)
    h += np.diag(KINETIC * np.sum(G**2, axis=1))
    return np.linalg.eigh(h)[1]


def oxygen_p_weight(vector, shift):
    """Weight on a normalized Bloch sum of Gaussian px functions on oxygen."""
    p = G[:, 0] * np.exp(-np.sum(G**2, axis=1) * 0.05**2 / 2)
    p = p * np.exp(-1j * G[:, 0] * (D + shift))
    return abs(np.vdot(p / np.linalg.norm(p), vector))**2


waves = plane_wave_states(0.0)
# Only fully symmetric states are nonzero at a site of full cubic symmetry
symmetric = np.flatnonzero(abs(waves.sum(axis=0)) > 1e-6)
line = np.linspace(0, D, 401)
on_line = np.exp(1j * np.outer(line, G[:, 0]))
profiles = []
for index in symmetric[:2]:
    profile = on_line @ waves[:, index]
    profile = profile / profile[0]
    assert np.max(abs(profile.imag)) < 1e-7
    profiles.append(profile.real)
assert symmetric[0] == 0 and profiles[0].min() > 0
changes = np.flatnonzero(profiles[1][:-1] * profiles[1][1:] < 0)
assert len(changes) == 1 and profiles[1][-1] < 0
node_from_o = D - line[changes[0]]
upper_wave = waves[:, symmetric[1]]
pw_p_ideal = oxygen_p_weight(upper_wave, 0.0)
PW_SHIFT = 0.01
moved = plane_wave_states(PW_SHIFT)
match = np.argmax(abs(moved.conj().T @ upper_wave))
pw_p_moved = oxygen_p_weight(moved[:, match], PW_SHIFT)
assert pw_p_ideal < 1e-16 and pw_p_moved > 1e-7

# Broken inversion: rigid oxygen-sublattice shift and a pyramidal oxygen site
tiny = 1e-4 * D
for decay in (2, 3, 4):
    direct = hamiltonian(gamma, shift=(tiny, 0, 0), decay=decay)[0, 2].real
    assert abs(direct - (4 - 2 * decay) * V_SP * tiny / D) < 1e-9
TEMPERATURE, PHONON = 300.0, 0.030
thermal = const.k * TEMPERATURE / const.e
reduced_mass = 112 * 16 / (112 + 16) * const.atomic_mass
u_rms = np.sqrt(KINETIC * const.m_e / reduced_mass / PHONON
                / np.tanh(PHONON / (2 * thermal)))
p_coupling = hamiltonian(gamma, shift=(u_rms, 0, 0))[0, 2].real
p_thermal = np.sum(abs(conduction(gamma, shift=(u_rms, 0, 0))[1][2:])**2)
assert p_thermal < w_os
ANGLE = 110.0
cos_angle = np.cos(np.radians(ANGLE))
sin_polar = np.sqrt(2 * (1 - cos_angle) / 3)
azimuth = 2 * np.pi * np.arange(3) / 3
pyramid = np.column_stack([sin_polar * np.cos(azimuth),
                           sin_polar * np.sin(azimuth),
                           np.full(3, np.sqrt(1 - sin_polar**2))])
assert abs(pyramid[0] @ pyramid[1] - cos_angle) < 1e-12
pyramid_coupling = V_SP * np.linalg.norm(pyramid.sum(axis=0))
assert abs(pyramid_coupling - V_SP * np.sqrt(3 + 6 * cos_angle)) < 1e-12

# Orbital overlap: the same energies expressed in nonorthogonal orbitals
BOND_OVERLAP = 0.05
total_overlap = 6 * BOND_OVERLAP
s_matrix = np.array([[1, total_overlap], [total_overlap, 1]])
s_values, s_vectors = np.linalg.eigh(s_matrix)
s_root = s_vectors @ np.diag(np.sqrt(s_values)) @ s_vectors.T
h_two = np.array([[metal_level, coupling], [coupling, E_OS]])
atomic = eigh(s_root @ h_two @ s_root, s_matrix)[1][:, 1]
overlap_population = 2 * atomic[0] * atomic[1] * total_overlap
mulliken_o = atomic[1]**2 + overlap_population / 2
assert overlap_population < 0

# A higher O 3s level, with rough trial parameters
E_3S, V_3S = 15.0, -0.5
h_three = np.array([[metal_level, coupling, 6 * V_3S],
                    [coupling, E_OS, 0], [6 * V_3S, 0, E_3S]])
e_three, v_three = np.linalg.eigh(h_three)
assert v_three[0, 1] * v_three[1, 1] < 0

# Degenerate filling
DENSITY = 1e20  # cm^-3
k_fermi = (3 * np.pi**2 * DENSITY * 1e-21)**(1 / 3)
fill_parabolic = KINETIC * k_fermi**2 / mass
e_100, state_100 = conduction([k_fermi, 0, 0])
e_111, _ = conduction(np.full(3, k_fermi / np.sqrt(3)))
p_fermi = np.sum(abs(state_100[2:])**2)
assert p_fermi > w_os

print(f"lattice constant a = {A:.3f} nm; bond d = {D:.3f} nm")
print(f"levels: metal s {E_M:.2f}, O 2s {E_OS:.2f}, O 2p {E_P:.2f} eV")
print(f"hoppings: ss {V_SS:.2f}, sp {V_SP:.2f}, mm {V_MM:.2f} eV")
print(f"metal Bloch level at zone centre = {metal_level:.3f} eV")
print(f"level separation D = {split:.3f} eV")
print(f"total s-s coupling U = {coupling:.3f} eV")
print(f"conduction edge = {edge:.4f} eV above O 2p")
print(f"upward push by O 2s = {edge - metal_level:.4f} eV")
print(f"O 2s weight = {w_os:.4f}; metal s weight = {1 - w_os:.4f}")
print(f"coefficient ratio O 2s / metal s = {coefficient_ratio:.4f}")
print(f"O 2p weight at zone centre = {np.sum(abs(state[2:])**2):.1e}")
print(f"dE_c/dE_Os by finite difference = {slope:.4f}")
print(f"curvature term, metal-metal = {curve_mm:.4f} eV")
print(f"curvature term, O 2p = {curve_sp:.4f} eV")
print(f"curvature term, O 2s = {curve_ss:.4f} eV")
print(f"effective mass = {mass:.4f} electron masses")
print(f"conduction energy at X = {edge_x:.3f} eV; at L = {edge_l:.3f} eV")
print(f"no mm hopping, fixed e_M: centre = {gamma_without_mm:.3f} eV")
print(f"no mm hopping, fixed e_M: X = {x_without_mm:.3f} eV")
print(f"plane waves used = {len(G)}")
print(f"metal well: depth {DEPTH_M:.1f} eV, width {WIDTH_M:.3f} nm")
print(f"oxygen well: depth {DEPTH_O:.1f} eV, width {WIDTH_O:.3f} nm")
print(f"lower symmetric wave, O/metal value = {profiles[0][-1]:.3f}")
print(f"upper symmetric wave, O/metal value = {profiles[1][-1]:.3f}")
print(f"its sign change lies {node_from_o:.4f} nm from oxygen")
print(f"its O p projection, ideal lattice = {pw_p_ideal:.1e}")
print(f"its O p projection, O moved {PW_SHIFT:.3f} nm = {pw_p_moved:.2e}")
print(f"bond overlap = {BOND_OVERLAP:.3f}; Bloch overlap = {total_overlap:.3f}")
print(f"Mulliken O 2s weight = {mulliken_o:.4f}")
print(f"net squared O 2s coefficient = {atomic[1]**2:.4f}")
print(f"overlap population = {overlap_population:.4f}")
print(f"trial O 3s: level {E_3S:.1f} eV, hopping {V_3S:.2f} eV")
print(f"edge shift from O 3s = {e_three[1] - edge:.3f} eV")
print(f"with O 3s: O 2s weight = {v_three[1, 1]**2:.4f}")
print(f"with O 3s: O 3s weight = {v_three[2, 1]**2:.4f}")
print(f"temperature = {TEMPERATURE:.0f} K; kT = {thermal:.4f} eV")
print(f"trial phonon energy = {PHONON:.3f} eV")
print(f"rms relative displacement = {u_rms:.5f} nm")
print(f"s-p coupling at that shift, n=3 = {p_coupling:.4f} eV")
print(f"O 2p weight at that shift, n=3 = {p_thermal:.5f}")
print(f"pyramidal O, M-O-M angle = {ANGLE:.1f} degrees")
print(f"pyramidal O, s-p coupling = {pyramid_coupling:.3f} eV")
print(f"electron density = {DENSITY:.1e} cm^-3")
print(f"Fermi wave number = {k_fermi:.4f} nm^-1")
print(f"parabolic filling energy = {fill_parabolic:.4f} eV")
print(f"band filling energy along [100] = {e_100 - edge:.4f} eV")
print(f"band filling energy along [111] = {e_111 - edge:.4f} eV")
print(f"O 2p weight at Fermi wave number, [100] = {p_fermi:.4f}")
print(f"O 2s weight there = {abs(state_100[1])**2:.4f}")
print("every check passed")
```

It prints:

```
lattice constant a = 0.470 nm; bond d = 0.235 nm
levels: metal s 4.00, O 2s -17.00, O 2p 0.00 eV
hoppings: ss -0.80, sp 1.30, mm -0.25 eV
metal Bloch level at zone centre = 1.000 eV
level separation D = 18.000 eV
total s-s coupling U = -4.800 eV
conduction edge = 2.2000 eV above O 2p
upward push by O 2s = 1.2000 eV
O 2s weight = 0.0588; metal s weight = 0.9412
coefficient ratio O 2s / metal s = -0.2500
O 2p weight at zone centre = 0.0e+00
dE_c/dE_Os by finite difference = 0.0588
curvature term, metal-metal = 0.9412 eV
curvature term, O 2p = 2.8920 eV
curvature term, O 2s = -0.3765 eV
effective mass = 0.1996 electron masses
conduction energy at X = 5.116 eV; at L = 6.927 eV
no mm hopping, fixed e_M: centre = 2.200 eV
no mm hopping, fixed e_M: X = 1.141 eV
plane waves used = 531
metal well: depth 15.0 eV, width 0.080 nm
oxygen well: depth 60.0 eV, width 0.060 nm
lower symmetric wave, O/metal value = 14.721
upper symmetric wave, O/metal value = -1.987
its sign change lies 0.0917 nm from oxygen
its O p projection, ideal lattice = 3.3e-28
its O p projection, O moved 0.010 nm = 2.96e-04
bond overlap = 0.050; Bloch overlap = 0.300
Mulliken O 2s weight = 0.0375
net squared O 2s coefficient = 0.1645
overlap population = -0.2540
trial O 3s: level 15.0 eV, hopping -0.50 eV
edge shift from O 3s = -0.629 eV
with O 3s: O 2s weight = 0.0598
with O 3s: O 3s weight = 0.0447
temperature = 300 K; kT = 0.0259 eV
trial phonon energy = 0.030 eV
rms relative displacement = 0.00976 nm
s-p coupling at that shift, n=3 = -0.1105 eV
O 2p weight at that shift, n=3 = 0.00235
pyramidal O, M-O-M angle = 110.0 degrees
pyramidal O, s-p coupling = 1.266 eV
electron density = 1.0e+20 cm^-3
Fermi wave number = 1.4360 nm^-1
parabolic filling energy = 0.3936 eV
band filling energy along [100] = 0.3398 eV
band filling energy along [111] = 0.3456 eV
O 2p weight at Fermi wave number, [100] = 0.0979
O 2s weight there = 0.0495
every check passed
```
